# The Stroh eigenproblem for dislocations in wurtzite, including c-axis lines: a numerical check

```python
"""
Stroh formalism for a straight dislocation in a hexagonal (wurtzite) crystal.

Result under test: with w = (u, phi), u displacement, phi stress function,
  dw/dx2 = N dw/dx1,
  dw/dx1 = -(1/2 pi) (x1 + x2 N)^-1 Nhat (b, 0),   Nhat^2 = -1,
  energy per length = b.L.b/(4 pi) ln(R/r0),  -L = lower left block of Nhat.
For a line along c: L = diag(Ke, Ke, Ks),
  Ke = (C11^2 - C12^2)/(2 C11),  Ks = C44,
although N then has too few eigenvectors for the usual normalization.
Symbols: b Burgers vector, p roots of the sextic, tilt = angle of line to c,
R and r0 outer and inner cut-off radii. Lengths in nm, stiffness in GPa.
Tensor G[J,i,K,l]: J, K displacement components (a fourth one, if present,
is the electric potential), i, l directions of differentiation.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

UNIT = 100.0                      # GPa, stiffness unit inside N
EV = 1e-18 / const.e              # GPa nm^2 -> eV/nm
VOIGT = [[0, 5, 4], [5, 1, 3], [4, 3, 2]]


def hexagonal(c11, c12, c13, c33, c44):
    v = np.zeros((6, 6))
    v[:3, :3] = [[c11, c12, c13], [c12, c11, c13], [c13, c13, c33]]
    v[3, 3] = v[4, 4] = c44
    v[5, 5] = (c11 - c12) / 2
    m = np.array(VOIGT)
    return v[m[:, :, None, None], m[None, None, :, :]]


def add_electric(C, e15, e31, e33, eps11, eps33):
    """Append the potential, measured in a unit that balances the blocks."""
    pot = np.sqrt(UNIT * 1e9 / (const.epsilon_0 * eps33))
    ev = np.zeros((3, 6))
    ev[0, 4] = ev[1, 3] = e15
    ev[2, :3] = [e31, e31, e33]
    e = ev[:, np.array(VOIGT)] * pot / 1e9
    perm = np.diag([eps11, eps11, eps33]) * const.epsilon_0 * pot**2 / 1e9
    G = np.zeros((4, 3, 4, 3))
    G[:3, :, :3, :] = C
    G[3, :, :3, :] = e
    G[:3, :, 3, :] = np.transpose(e, (2, 1, 0))
    G[3, :, 3, :] = -perm
    return G


def line_frame(G, tilt_deg):
    """Components in a frame whose third axis is the dislocation line."""
    t = np.radians(tilt_deg)
    rot = np.array([[np.cos(t), 0, -np.sin(t)], [0, 1, 0],
                    [np.sin(t), 0, np.cos(t)]])
    big = np.eye(G.shape[0])
    big[:3, :3] = rot
    return np.einsum('aJ,bi,cK,dl,JiKl->abcd', big, rot, big, rot, G,
                     optimize=True)


def stroh_matrix(G, theta=0.0):
    m = np.array([np.cos(theta), np.sin(theta), 0])
    n = np.array([-np.sin(theta), np.cos(theta), 0])

    def contract(x, y):
        return np.einsum('JiKl,i,l->JK', G, x, y) / UNIT
    Q, R, T = contract(m, m), contract(m, n), contract(n, n)
    Ti = np.linalg.inv(T)
    return np.block([[-Ti @ R.T, Ti], [R @ Ti @ R.T - Q, -R @ Ti]])


def newton_nhat(N):
    X = N.copy()
    for step in range(1, 60):
        Y = (X - np.linalg.inv(X)) / 2
        change = np.abs(Y - X).max()
        X = Y
        if change < 1e-12:
            return X, step
    raise RuntimeError("iteration did not converge")


def energy_matrix(G):
    n = G.shape[0]
    return -newton_nhat(stroh_matrix(G))[0][n:, :n] * UNIT


def eigenvector_energy_matrix(G):
    p, V = np.linalg.eig(stroh_matrix(G))
    V = V[:, p.imag > 0]
    a, l = V[:3], V[3:]
    norm = 2 * np.sum(a * l, axis=0)
    return (-2j * (l / norm) @ l.T).real * UNIT


def make_gradient(G, b):
    N = stroh_matrix(G)
    source = newton_nhat(N)[0] @ np.concatenate([b, np.zeros(3)])

    def gradient(x1, x2):
        w1 = -np.linalg.solve(x1 * np.eye(6) + x2 * N, source) / (2 * np.pi)
        w2 = N @ w1
        return np.column_stack([w1[:3], w2[:3], np.zeros(3)])
    return gradient


def hooke(G, grad):
    return np.einsum('JiKl,Kl->Ji', G, grad)


def loop_integrals(G, gradient, centre, points=400):
    """Closure of u and net force on an ellipse, stress from Hooke's law."""
    closure, force = np.zeros(3), np.zeros(3)
    h = 2 * np.pi / points
    for t in np.arange(points) * h:
        x1, x2 = centre[0] + 2 * np.cos(t), centre[1] + 1.5 * np.sin(t)
        d1, d2 = -2 * np.sin(t) * h, 1.5 * np.cos(t) * h
        g = gradient(x1, x2)
        s = hooke(G, g)
        closure += g[:, 0] * d1 + g[:, 1] * d2
        force += s[:, 0] * d2 - s[:, 1] * d1
    return closure, force


# ---------------- rough typical inputs for a GaN-like film ----------------
c11, c12, c13, c33, c44 = 390.0, 145.0, 105.0, 400.0, 105.0
a_lat, c_lat = 0.32, 0.52                 # nm
density = 5e8                             # lines per cm^2
r_core = 0.5                              # nm
e15, e31, e33 = -0.3, -0.4, 0.7           # C/m^2
eps11, eps33 = 9.5, 10.0
thickness = 3000.0                        # nm
slope, warm = -4e-5, 150.0                # relative stiffness per K, K
filling, donors = 0.5, 1e17               # electrons per c, cm^-3
c66 = (c11 - c12) / 2
C = hexagonal(c11, c12, c13, c33, c44)
Ke = (c11**2 - c12**2) / (2 * c11)
Ks = c44

# ---------------- c-axis: defect of N and analytic factors ----------------
N0 = stroh_matrix(C)
shifted = N0 - 1j * np.eye(6)
rank1 = np.linalg.matrix_rank(shifted, tol=1e-9)
rank2 = np.linalg.matrix_rank(shifted @ shifted, tol=1e-9)
assert rank1 == 4 and rank2 == 3
a_vec = np.array([1, 1j, 0])
l_vec = (C[:, 0, :, 1].T + 1j * C[:, 1, :, 1]) @ a_vec / UNIT
assert np.allclose(N0 @ np.r_[a_vec, l_vec], 1j * np.r_[a_vec, l_vec])
assert abs(a_vec @ l_vec) < 1e-12
one_step = (N0 - np.linalg.inv(N0)) / 2
assert np.allclose(one_step @ one_step, -np.eye(6), atol=1e-11)
L0 = energy_matrix(C)
assert np.allclose(L0, np.diag([Ke, Ke, Ks]), atol=1e-8)

s11, s12, s44 = sp.symbols('C11 C12 C44', positive=True)
s66 = (s11 - s12) / 2
Qs, Ts = sp.diag(s11, s66, s44), sp.diag(s66, s11, s44)
Rs = sp.Matrix([[0, s12, 0], [s66, 0, 0], [0, 0, 0]])
Tis = sp.diag(1 / s66, 1 / s11, 1 / s44)
Nsym = sp.Matrix(sp.BlockMatrix([[-Tis * Rs.T, Tis],
                                 [Rs * Tis * Rs.T - Qs, -Rs * Tis]]))
square = (Nsym * Nsym + sp.eye(6)).applyfunc(sp.cancel)
assert square != sp.zeros(6, 6)
assert (square * square).applyfunc(sp.cancel) == sp.zeros(6, 6)
# (N^2+1)^2 = 0 gives N^-1 = -(N^3+2N), so one step equals (N^3+3N)/2
hat = ((Nsym**3 + 3 * Nsym) / 2).applyfunc(sp.cancel)
Lsym = -hat[3:, :3]
target = sp.diag(*[(s11**2 - s12**2) / (2 * s11)] * 2, s44)
assert (Lsym - target).applyfunc(sp.cancel) == sp.zeros(3, 3)

# ---------------- sextic roots against the closed form --------------------
quadratic = [c11 * c44, -(c11 * c33 + c44**2 - (c13 + c44)**2), c33 * c44]
gammas = np.r_[c44 / c66, np.roots(quadratic)]
roots30 = None
for tilt in (30.0, 90.0):
    p = np.linalg.eigvals(stroh_matrix(line_frame(C, tilt)))
    p = p[p.imag > 0]
    p = p[np.argsort(p.imag)]
    t = np.radians(tilt)
    formula = 1j * np.sqrt(np.cos(t)**2 + gammas * np.sin(t)**2 + 0j)
    formula = formula[np.argsort(formula.imag)]
    assert np.allclose(p, formula, atol=1e-9)
    if tilt == 30.0:
        roots30 = p

# ---------------- fields, closures, balance, energy -----------------------
b_test = np.array([0.3, -0.5, 0.7])
worst_closure = worst_force = worst_energy = 0.0
for tilt in (0.0, 30.0, 90.0):
    G = line_frame(C, tilt)
    L = energy_matrix(G)
    assert np.allclose(L, L.T, atol=1e-8) and np.linalg.eigvalsh(L).min() > 0
    grad = make_gradient(G, b_test)
    clo, frc = loop_integrals(G, grad, (0.6, 0.3))
    worst_closure = max(worst_closure, np.abs(clo - b_test).max())
    worst_force = max(worst_force, np.abs(frc).max())
    clo, frc = loop_integrals(G, grad, (5.0, 0.4))
    assert np.abs(clo).max() < 1e-9 and np.abs(frc).max() < 1e-7
    h, x, y = 1e-4, 0.8, -0.7
    div = (hooke(G, grad(x + h, y))[:, 0] - hooke(G, grad(x - h, y))[:, 0]
           + hooke(G, grad(x, y + h))[:, 1] - hooke(G, grad(x, y - h))[:, 1])
    assert np.abs(div / (2 * h)).max() < 1e-4
    angles = np.arange(400) * 2 * np.pi / 400
    total = 0.0
    for t in angles:
        g = grad(np.cos(t), np.sin(t))
        total += 0.5 * np.sum(hooke(G, g) * g) * 2 * np.pi / 400
    pre = b_test @ L @ b_test / (4 * np.pi)
    worst_energy = max(worst_energy, abs(total / pre - 1))
assert worst_closure < 1e-9 and worst_force < 1e-7 and worst_energy < 1e-9

# ---------------- eigenvector road and its loss of digits -----------------
tilts = (30.0, 3.0, 0.3, 0.03)
eig_errors = []
for tilt in tilts:
    G = line_frame(C, tilt)
    mean = np.mean([stroh_matrix(G, t) for t in np.arange(400) * np.pi / 400],
                   axis=0)
    L_mean = -mean[3:, :3] * UNIT
    assert np.allclose(energy_matrix(G), L_mean, atol=1e-8)
    err = np.abs(eigenvector_energy_matrix(G) - L_mean).max() / L_mean.max()
    eig_errors.append(err)
assert eig_errors[0] < 1e-11 and eig_errors[-1] > 1e-12
assert eig_errors[-1] > 100 * eig_errors[0]

# ---------------- basal line and isotropic limit --------------------------
L90 = energy_matrix(line_frame(C, 90.0))
assert np.isclose(L90[2, 2], np.sqrt(c44 * c66), rtol=1e-10)
trace_a = np.einsum('iijj', C)
trace_b = np.einsum('ijij', C)
mu = (trace_b - trace_a / 3) / 10
bulk = trace_a / 9
nu = (3 * bulk - 2 * mu) / (2 * (3 * bulk + mu))
lam = bulk - 2 * mu / 3
iso = hexagonal(lam + 2 * mu, lam, lam, lam + 2 * mu, mu)
L_iso = energy_matrix(line_frame(iso, 40.0))
assert np.allclose(L_iso, np.diag([mu / (1 - nu), mu / (1 - nu), mu]),
                   atol=1e-7)

# ---------------- piezoelectric coupling ----------------------------------
P = add_electric(C, e15, e31, e33, eps11, eps33)
assert np.allclose(energy_matrix(P)[:3, :3], L0, atol=1e-7)
P90 = energy_matrix(line_frame(P, 90.0))
piezo90 = [100 * (P90[i, i] / L90[i, i] - 1) for i in range(3)]
L15 = energy_matrix(line_frame(C, 15.0))
P15 = energy_matrix(line_frame(P, 15.0))
piezo15 = 100 * (P15[1, 1] / L15[1, 1] - 1)
incline15 = 100 * (L15[1, 1] / Ke - 1)

# ---------------- worked example ------------------------------------------
R_out = 0.5e7 / np.sqrt(density)          # nm
log = np.log(R_out / r_core)
burgers = {'edge a': np.array([a_lat, 0, 0]),
           'screw c': np.array([0, 0, c_lat]),
           'mixed a+c': np.array([a_lat, 0, c_lat])}
prefactor, energy, radius = {}, {}, {}
for name, b in burgers.items():
    prefactor[name] = b @ L0 @ b / (4 * np.pi) * EV
    energy[name] = prefactor[name] * log
    grad = make_gradient(C, b)
    peak = 0.0
    for t in np.arange(360) * 2 * np.pi / 360:
        g = grad(np.cos(t), np.sin(t))
        peak = max(peak, np.abs(np.linalg.eigvalsh((g + g.T) / 2)).max())
    radius[name] = peak / 0.01
edge_grad = make_gradient(C, burgers['edge a'])
dilatation = np.trace(edge_grad(0.0, 10.0))
assert np.isclose(dilatation,
                  -a_lat / (2 * np.pi * 10) * (c11 - c12) / c11, rtol=1e-9)
polarization = e31 * dilatation * 100     # C/m^2 -> uC/cm^2

# screened line charge: core charge inside a uniform depleted cylinder
R_dep = np.sqrt(filling / (np.pi * donors * 1e-21 * c_lat))
shape = quad(lambda r: (1 - (r / R_dep)**2)**2 / r, r_core, R_dep)[0]
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps11) * 1e9   # V nm
charge_energy = coulomb * (filling / c_lat)**2 * shape

print(f"C11, C12, C13 = {c11:.0f}, {c12:.0f}, {c13:.0f} GPa")
print(f"C33, C44, C66 = {c33:.0f}, {c44:.0f}, {c66:.1f} GPa")
print(f"lattice a, c = {a_lat:.2f}, {c_lat:.2f} nm")
print(f"line density = {density:.1e} cm^-2")
print(f"outer radius R = {R_out:.1f} nm, r0 = {r_core:.2f} nm")
print(f"ln(R/r0) = {log:.3f}")
print(f"rank of N-i, (N-i)^2, c-axis = {rank1}, {rank2}")
print(f"gamma roots = {np.array2string(np.sort(gammas), precision=4)}")
print("Im p at 30 deg =", np.array2string(roots30.imag, precision=5))
print(f"Newton steps incl. check, c-axis = {newton_nhat(N0)[1]}")
N90 = stroh_matrix(line_frame(C, 90.0))
print(f"Newton steps incl. check, basal = {newton_nhat(N90)[1]}")
for tilt, err in zip(tilts, eig_errors):
    print(f"eigenvector error of L at {tilt:g} deg = {err:.1e}")
print(f"worst Burgers closure error = {worst_closure:.1e} nm")
print(f"worst net force = {worst_force:.1e} GPa nm")
print(f"worst relative energy error = {worst_energy:.1e}")
print(f"Ke numerical, analytic = {L0[0, 0]:.3f}, {Ke:.3f} GPa")
print(f"Ks numerical, analytic = {L0[2, 2]:.3f}, {Ks:.3f} GPa")
print(f"isotropic average mu = {mu:.2f} GPa, nu = {nu:.4f}")
print(f"isotropic Ke, Ks = {mu / (1 - nu):.2f}, {mu:.2f} GPa")
print(f"basal screw factor = {L90[2, 2]:.2f} GPa")
print(f"basal edge factor, b in plane = {L90[1, 1]:.2f} GPa")
print(f"basal edge factor, b along c = {L90[0, 0]:.2f} GPa")
for name in burgers:
    print(f"{name}: prefactor = {prefactor[name]:.2f} eV/nm")
    print(f"{name}: line energy = {energy[name]:.1f} eV/nm")
    print(f"{name}: 1 percent strain radius = {radius[name]:.1f} nm")
print(f"edge energy per c length = {energy['edge a'] * c_lat:.1f} eV")
print(f"halving r0 changes energy by {100 * np.log(2) / log:.1f} percent")
print(f"e15, e31, e33 = {e15}, {e31}, {e33} C/m^2")
print(f"relative permittivity 11, 33 = {eps11}, {eps33}")
print(f"piezo shift, edge at 15 deg = {piezo15:.4f} percent")
print(f"piezo shift, basal edge b=c = {piezo90[0]:.3f} percent")
print(f"piezo shift, basal edge b=a = {piezo90[1]:.3f} percent")
print(f"piezo shift, basal screw = {piezo90[2]:.3f} percent")
print(f"15 deg tilt changes edge factor by {incline15:.2f} percent")
print(f"stiffness slope = {slope:.0e} per K, warming = {warm:.0f} K")
print(f"warming changes energy by {100 * slope * warm:.2f} percent")
print(f"film thickness = {thickness:.0f} nm")
print(f"line within R of surface = {100 * R_out / thickness:.1f} percent")
print(f"core filling = {filling} per c, donors = {donors:.0e} cm^-3")
print(f"depletion radius = {R_dep:.1f} nm")
print(f"line charge energy = {charge_energy:.2f} eV/nm")
print(f"edge dilatation 10 nm above line = {dilatation:.5f}")
print(f"piezo polarization there = {polarization:.3f} uC/cm^2")
print("finished without a failed check")
```

Output:

```
C11, C12, C13 = 390, 145, 105 GPa
C33, C44, C66 = 400, 105, 122.5 GPa
lattice a, c = 0.32, 0.52 nm
line density = 5.0e+08 cm^-2
outer radius R = 223.6 nm, r0 = 0.50 nm
ln(R/r0) = 6.103
rank of N-i, (N-i)^2, c-axis = 4, 3
gamma roots = [0.3932 0.8571 2.6087]
Im p at 30 deg = [0.92103 0.98198 1.18413]
Newton steps incl. check, c-axis = 2
Newton steps incl. check, basal = 6
eigenvector error of L at 30 deg = 1.5e-13
eigenvector error of L at 3 deg = 3.3e-10
eigenvector error of L at 0.3 deg = 3.8e-05
eigenvector error of L at 0.03 deg = 4.3e+01
worst Burgers closure error = 8.9e-16 nm
worst net force = 1.8e-14 GPa nm
worst relative energy error = 1.3e-15
Ke numerical, analytic = 168.045, 168.045 GPa
Ks numerical, analytic = 105.000, 105.000 GPa
isotropic average mu = 121.50 GPa, nu = 0.2575
isotropic Ke, Ks = 163.63, 121.50 GPa
basal screw factor = 113.41 GPa
basal edge factor, b in plane = 163.71 GPa
basal edge factor, b along c = 165.79 GPa
edge a: prefactor = 8.55 eV/nm
edge a: line energy = 52.2 eV/nm
edge a: 1 percent strain radius = 3.8 nm
screw c: prefactor = 14.10 eV/nm
screw c: line energy = 86.1 eV/nm
screw c: 1 percent strain radius = 4.1 nm
mixed a+c: prefactor = 22.65 eV/nm
mixed a+c: line energy = 138.2 eV/nm
mixed a+c: 1 percent strain radius = 5.7 nm
edge energy per c length = 27.1 eV
halving r0 changes energy by 11.4 percent
e15, e31, e33 = -0.3, -0.4, 0.7 C/m^2
relative permittivity 11, 33 = 9.5, 10.0
piezo shift, edge at 15 deg = 0.0010 percent
piezo shift, basal edge b=c = 0.520 percent
piezo shift, basal edge b=a = 0.522 percent
piezo shift, basal screw = 0.000 percent
15 deg tilt changes edge factor by -0.47 percent
stiffness slope = -4e-05 per K, warming = 150 K
warming changes energy by -0.60 percent
film thickness = 3000 nm
line within R of surface = 7.5 percent
core filling = 0.5 per c, donors = 1e+17 cm^-3
depletion radius = 55.3 nm
line charge energy = 0.55 eV/nm
edge dilatation 10 nm above line = -0.00320
piezo polarization there = 0.128 uC/cm^2
finished without a failed check
```
